Mean Residence Time of Gas Molecules in an Inert Cavity

A cavity of volume V opens through a mouth of area A onto an ideal gas in equilibrium at temperature T. Molecules enter, strike the walls, and leave. If the walls are at the same temperature, reflect the molecules diffusely, and neither hold nor consume them, the mean time between entry and exit is

⟨τ⟩ = 4V/(A v̄),  v̄ = √(8T/πm),  (1)

where m is the molecular mass and v̄ the mean speed in the bulk gas. Apart from V and A, the shape of the cavity does not enter.

**Assumptions**

The algebra uses atomic units with k_B = 1, so that T is an energy. No force acts inside the cavity, and at first molecules do not collide with one another. The average in (1) runs over entering molecules. A visit ends at the first outward crossing of the mouth, and a later return is a new visit.

The walls, of area S without the mouth, reflect diffusely. A molecule leaves at once, with a velocity independent of its arrival velocity and distributed like that of equilibrium gas at the temperature T crossing a surface. Its direction then follows the cosine law.

The volume V is finite and no part of it is closed off. Precisely, there are a number k and a probability ε > 0 such that, from any wall point, a molecule leaves within its next k flights with probability at least ε. The chance of remaining after jk flights is then at most (1 − ε)^j. Every molecule escapes with probability one, and its mean number of wall hits is finite.

**The flux through a surface**

Let c be the velocity, v = |c| the speed, and n the number density. The equilibrium distribution is

f(c) = n (m/2πT)^(3/2) exp(−mv²/2T),  ∫ f d³c = n.  (2)

The number crossing unit area per unit time towards one side is found with the polar angle θ measured from the normal on that side:

J = ∫_{θ<π/2} v cosθ f d³c = 2π ∫₀^{π/2} cosθ sinθ dθ ∫₀^∞ v³ f dv = π ∫₀^∞ v³ f dv.

The mean speed is defined by n v̄ = ∫ v f d³c = 4π ∫₀^∞ v³ f dv. Hence

J = n v̄/4.  (3)

The remaining integral is ∫₀^∞ v³ exp(−mv²/2T) dv = ½(2T/m)², so

v̄ = 4π (m/2πT)^(3/2) · ½(2T/m)² = 2√(2T/πm) = √(8T/πm).

Molecules crossing the surface have the velocity distribution

p(c) = v cosθ f(c)/J,  θ < π/2,  (4)

which favours fast ones. Two of its averages are needed:

⟨1/v⟩_p = (1/J) ∫_{θ<π/2} cosθ f d³c = (π/J) ∫₀^∞ v² f dv = (n/4)/J = 1/v̄,  (5)

⟨v⟩_p = (π/J) ∫₀^∞ v⁴ f dv = (n/4)(3T/m)/J = (3T/m)/v̄ = (3π/8) v̄.  (6)

Equation (5) uses 4π∫v² f dv = n, and (6) uses the mean square speed 3T/m. Entering molecules are thus faster on average than the bulk gas by the factor 3π/8 ≈ 1.178. The speed in (1) is nevertheless v̄, because flight times contain 1/v.

**Survival inside the cavity**

Let u(x,c,t) be the probability that a molecule now at x with velocity c is still on its present visit after a time t. During a short free flight dt it moves to x + c dt, so u(x,c,t+dt) = u(x+c dt,c,t). Therefore

∂u/∂t = c·∇u,  u(x,c,0) = 1.  (7)

Since u can jump along a flight line, (7) is understood in its integrated form, jumps included.

Let ν be the outward normal. For t > 0 the boundary conditions are

at the mouth, c·ν > 0:  u = 0,

at a wall, c·ν > 0:  u(x,c,t) = ū(x,t) ≡ ∫_{c'·ν<0} p(c') u(x,c',t) d³c'.  (8)

The second line says that an arriving molecule is immediately replaced by a departing one drawn from (4), whose normal here points into the cavity.

Now fill the cavity with equilibrium gas and follow these molecules alone. The number still on their first visit after t is

N(t) = ∫_V d³x ∫ d³c f u,  N(0) = nV.  (9)

Neither f nor c depends on x, so (7) and the divergence theorem give

dN/dt = ∫_V d³x ∫ d³c ∇·(c f u) = ∮ dS ∫ d³c f (c·ν) u.  (10)

At a wall point, arriving molecules contribute +Jū, because u takes the single value ū for all of them. Departing molecules have c·ν = −|c·ν|. By (4) and (8) they contribute −J∫p u d³c = −Jū. The two cancel at every wall point, and with them all reference to the wall's shape.

At the mouth the outward velocities contribute nothing, since u = 0. The inward velocities contribute −J times the survival probability of a molecule entering there. With P(t) the average of this probability over the mouth,

dN/dt = −J A P(t).  (11)

For a single visit, min(τ,t) is the integral from 0 to t of a function of t' that is one while τ > t' and zero afterwards. Averaging gives ⟨min(τ,t)⟩ = ∫₀^t P(t') dt'. Integration of (11) then yields

J A ⟨min(τ,t)⟩ = nV − N(t).  (12)

As t → ∞ every molecule escapes, so N(t) → 0, and

⟨τ⟩ = nV/(JA) = 4V/(A v̄),

which is (1). Read as JA⟨τ⟩ = nV, it says that the entry rate times the mean stay equals the number inside.

The escape condition matters. In a sphere with perfectly specular walls, the normal at each bounce lies in the plane of the orbit through the centre, so the orbit never leaves that plane. If the mouth is a cap smaller than a hemisphere, some of these planes miss it. The molecules moving in them never leave, and N(∞) > 0. Specular reflection also makes the wall terms in (10) cancel, so (12) still holds, but it now gives a mean visit shorter than (1).

**A sphere worked by hand**

Take a sphere of radius R with diffuse walls and a spherical cap of area A as its mouth. A flight starting at angle θ to the inward normal has length 2R cosθ, and θ has the probability density 2 sinθ cosθ. The mean flight is

∫₀^{π/2} 2R cosθ · 2 sinθ cosθ dθ = 4R/3.

The flight ends at central angle γ = π − 2θ from its start. The probability that γ exceeds γ₀ is

sin²((π − γ₀)/2) = cos²(γ₀/2) = (1 + cosγ₀)/2,

which is the fraction of the sphere's area beyond γ₀. Landing points are therefore uniform over the sphere. Each flight ends in the mouth with probability A/(4πR²), whatever happened before, so the mean number of flights is 4πR²/A. Whether a given flight takes place depends only on the earlier ones, so every flight that takes place has the mean length 4R/3, and the two means may be multiplied. The mean path is

(4R/3)(4πR²/A) = 4(4πR³/3)/A = 4V/A.

With R = 1 and a cap of height 0.2, A = 2π × 0.2 and the formula gives 13.333. Ray tracing with only the local reflection rule gave 13.352 ± 0.073.

**Path length, wall hits and resting time**

Suppose that the walls keep each molecule's speed and randomize only its direction. The derivation then applies to each speed separately, with J_v = n_v v/4, and gives a mean time 4V/(Av). Averaging over entering molecules with (5) restores (1). The mean path at any speed is v · 4V/(Av), or

⟨path⟩ = 4V/A.  (13)

Thermal walls give the same path, because the directions follow the same cosine law independently of the speeds.

Let h(x,c) be the expected number of wall hits before exit. It is constant along a flight, so c·∇h = 0. An arriving molecule at a wall has h = 1 + h̄, where h̄ is the average over departing velocities; at the mouth an outgoing molecule has h = 0. Weighting with f and integrating as in (10),

0 = ∫_wall dS [J(1 + h̄) − J h̄] − J A ⟨hits⟩,

⟨hits⟩ = S/A.  (14)

If a molecule rests on the wall for a mean time τ_s at each hit, independently of its other motion, then

⟨τ⟩ = 4V/(A v̄) + (S/A) τ_s.  (15)

Instantaneous reflection therefore requires S τ_s ≪ 4V/v̄, a condition on the whole visit and not on a single hit.

A bottle that is far from convex tests (1), (13) and (14). Its neck has radius 1 and length 2, its chamber radius 3 and length 3. Then V = 29π, A = π and S = 39π. In units with T/m = 1 the formulas give a time of 72.692, a path of 116 and 39 hits. Ray tracing gave 72.690 ± 0.680, 116.043 ± 1.083 and 39.039 ± 0.360.

**Gas collisions and walls at another temperature**

Let collisions change c to c' at rate w(c→c'). Equation (7) gains the term ∫ w(c→c')[u(c') − u(c)] d³c'. Weighted with f and integrated over c, with the labels exchanged in the first part, this becomes

∫ d³c u(c) ∫ d³c' [f(c') w(c'→c) − f(c) w(c→c')] = 0,  (16)

because equilibrium gas gains and loses molecules of velocity c at equal rates. The mean time is unchanged as long as the collision partners are themselves in equilibrium. For a hole of radius 1 and depth 6, with isotropic scattering after a mean distance of 2, tracing gave 15.280 ± 0.135 against 15.040, a difference of 1.8 standard errors.

Walls at a different temperature do change the result. Without gas collisions, let ℓ₁ be the mean length of the first flight. It is made at the speed of the outside gas and all later flights at speeds set by the wall, so (5) and (13) give

⟨τ⟩ = ℓ₁/v̄_gas + (4V/A − ℓ₁)/v̄_wall.  (17)

For the same hole without scattering and with walls at 2T, tracing gave 11.041 and (17) gave 10.918, a difference of about 1 percent, or 1.7 times the standard error of the traced mean, which is about 0.07.

**Ammonia in a deep hole**

In atomic layer deposition of AlN, ammonia must reach the bottom of narrow features. Consider a round blind hole of diameter d = 100 nm and depth L = 2000 nm at 600 K and 0.5 Torr, values chosen as roughly typical. The walls are already saturated and are treated as inert. With k_B T = 0.0517 eV and a mass of 17.031 u, the mean speed is 864 m/s, or 864 nm/ns.

For a straight hole V/A = L, so the mean path is 4L = 8000 nm and

⟨τ⟩ = 4L/v̄ = 8000 nm/(864 nm/ns) = 9.26 ns,

or 3.83 × 10⁸ atomic units of time. Tracing gave 9.19 ± 0.17 ns. At fixed depth the width drops out of this time, but not out of the number of hits:

S/A = (πdL + πd²/4)/(πd²/4) = 4L/d + 1 = 81.

Molecules enter at 13.6 per ns, so the mean number inside is 13.6 × 9.26 = 126.

The mean is far from a typical visit. Half of the traced visits last less than 0.56 ns (uncertain by about 0.01 ns), and 14 percent exceed the mean. In 0.56 ns a molecule at the mean speed covers about 480 nm of path, just under a quarter of the depth even if it flew straight down.

**Emptying the hole**

Dividing (12) by nV = JA⟨τ⟩ gives the fraction left when the outside gas is suddenly removed:

N(t)/(nV) = 1 − ⟨min(τ,t)⟩/⟨τ⟩.  (18)

This purge law was tested with a separate run starting from a filled hole of radius 1 and depth 6. After one mean time 0.486 of the gas remained, against 0.487 from (18); after three, 0.131 against 0.130.

A simple limit helps to read such numbers. If the remaining gas stayed uniform and thermal while it escaped, the outflow would be (N/V)(v̄/4)A = N/⟨τ⟩, and N would decay as exp(−t/⟨τ⟩). This requires mixing inside to be much faster than escape, as with a very small mouth. The exponential leaves 0.37 after one mean time and 5 × 10⁻⁵ after ten. For the ammonia hole, (18) with the traced visits gives 0.75 after one, 0.41 ± 0.01 after five and 0.20 ± 0.01 after ten mean times, the last being 93 ns. The deep hole is far from the well-mixed limit.

The average time for which the original filling remains follows from (18). Since N(t)/(nV) = ∫_t^∞ P(t') dt'/⟨τ⟩, exchanging the order of integration gives

∫₀^∞ N(t)/(nV) dt = (1/⟨τ⟩) ∫₀^∞ t' P(t') dt' = ⟨τ²⟩/(2⟨τ⟩).  (19)

N never increases, so the three fractions above give a lower estimate of this integral: 1 × 0.75 + 4 × 0.41 + 5 × 0.20 ≈ 3.4 mean times. Gas already in the hole therefore takes on average at least about 31 ns to leave, although a new entrant stays 9.26 ns on average. By (19), ⟨τ²⟩ is then at least about 6.8⟨τ⟩², while the 86 percent of visits shorter than the mean contribute less than 0.86⟨τ⟩² to it. The less frequent long visits therefore dominate ⟨τ²⟩ and control the emptying.

**What real walls change**

Whether reflection can be treated as instantaneous depends strongly on how firmly the wall binds the molecule. Take a resting time τ_s = τ₀ exp(E/T), with τ₀ = 10⁻⁴ ns and E the binding energy; both are rough assumptions, not data for this surface. At E = 0.3 eV the 81 hits add 2.7 ns, raising the mean by 29 percent. At 0.4 eV they add 19 ns and triple it. Resting and flight times are equal at 0.36 eV, so (1) gives the whole residence time only for binding well below this value.

Loss is the next concern. A reaction probability of 0.001 per hit removes 5.6 percent of the entrants. This is less than 81 × 0.001 = 8.1 percent, because a molecule can be lost only once and further hits in a long visit add progressively less. During the reactive part of a pulse, before saturation, the inert model does not apply.

The other two effects are small here. For an assumed collision diameter of 0.4 nm, the mean free path is 1.7 × 10⁵ nm and a visit contains 0.046 gas collisions on average; by (16) these leave the equilibrium mean unchanged. For a wall 10 K hotter than the gas, (17) with ℓ₁ ≈ 84 nm lowers the mean by 0.8 percent (integrating the first flight over the mouth of a deep hole of radius R gives ℓ₁ ≈ 16R/(3π) − R²/L = 83.6 nm; the traced 82.6 nm carries sampling noise of about 1 nm). In a reactor the outside gas is also not removed at once, so the emptying times above describe the hole alone and not a complete purge step. They also assume no resting on the walls. With the same τ₀, a binding of 0.6 eV gives 0.9 μs of rest per visit and 1 eV gives 2 ms, so sites that bind ammonia this firmly would set both the residence and the emptying time. The numerical output follows.

Table of computed values

```
TESTS (hole or neck radius = 1, k_B T/m = 1)
one-sided flux / (density x mean speed): 0.25
mean speed of entrants / bulk mean speed: 1.178
bottle, mean time: 72.690 +- 0.680, formula 72.692
bottle, mean path: 116.043 +- 1.083, formula 116.000
bottle, wall hits: 39.039 +- 0.360, formula 39.000
sphere, mean chord: 1.332 +- 0.003, formula 1.333
sphere with cap mouth, mean path: 13.352 +- 0.073, formula 13.333
short hole, gas left at 0.5 mean times: 0.676, purge law 0.678
short hole, gas left at 1.0 mean times: 0.486, purge law 0.487
short hole, gas left at 3.0 mean times: 0.131, purge law 0.130
short hole, walls at 2T, mean time: 11.041, formula 10.918
short hole with gas scattering, mean time: 15.280 +- 0.135, formula 15.040
EXAMPLE: ammonia in a saturated AlN-coated blind hole
hole diameter: 100 nm
hole depth: 2000 nm
temperature: 600 K
pressure: 0.5 Torr
molecular mass: 17.031 u
thermal energy k_B T: 0.0517 eV
mean speed: 863.7 m/s
mean path per visit 4V/A: 8000 nm
mean residence time, formula: 9.263 ns
same in atomic units of time: 3.829e+08
mean residence time, traced: 9.19 +- 0.17 ns
wall hits per visit, S/A: 81
wall hits, traced: 80.4 +- 1.5
median residence time, traced: 0.56 ns
share of visits longer than the mean: 0.14
molecules entering per ns: 13.6
mean number inside: 126
gas left after purge of 1 mean times: 0.75 +- 0.00
gas left after purge of 5 mean times: 0.41 +- 0.01
gas left after purge of 10 mean times: 0.20 +- 0.01
NEGLECTED EFFECTS (rough inputs)
collision diameter taken: 0.4 nm
mean free path in the gas: 1.7e+05 nm
gas collisions per visit: 0.046
shortest wall rest taken: 0.0001 ns
total rest per visit, binding 0.2 eV: 0.39 ns
total rest per visit, binding 0.3 eV: 2.7 ns
total rest per visit, binding 0.4 eV: 19 ns
binding at which rest equals flight: 0.36 eV
sticking probability per hit taken: 0.001
share of entrants then lost: 0.056
mean first flight, traced: 82.6 nm
change of mean time, wall 10 K hotter: -0.81 %
```
